Dear colleague,

Read in third order, your gratings of pitch 16.0 µm and 17.6 µm are jointly unambiguous over 29.3 µm, and picking the right fine fringe requires their position errors to differ by less than 133 nm. I derive this twice, first by following an error through the beat phase and then by searching all pairs of fringes with integer arithmetic.

## The signals and the claim

Displacing a grating of pitch $G$ by $x$ multiplies the amplitude of diffraction order $m$ by $\exp(-2\pi i m x/G)$, by the Fourier shift theorem. I take your sensor to interfere orders $+m$ and $-m$. Their relative phase changes by $4\pi m x/G$, so the intensity has the period

$$P=\frac{G}{2m}.$$

For $m=3$ the two periods are $P_1$ = 2.667 µm and $P_2$ = 2.933 µm.

Both gratings move with the same displacement $x$, and their nominal phase offsets have been subtracted. Each signal yields its phase as a fraction of a cycle,

$$u_i=\operatorname{frac}\!\left(\frac{x+e_i}{P_i}\right),\qquad i=1,2, \tag{1}$$

where $\operatorname{frac}z=z-\lfloor z\rfloor$ and $e_i$ is the phase error expressed as a length. I write

$$D=P_2-P_1>0,\qquad \Lambda=\frac{P_1P_2}{D},\qquad \delta=e_1-e_2,\qquad y=x+e_1 .$$

Equation (1) defines each $e_i$ modulo $P_i$. I fix $e_1$ by $|e_1|\le P_1/2$ and then $e_2$ by $|\delta|\le P_2/2$. A decoder *picks the right fringe* when it returns $y$, the true position plus the error of the fine signal. Rounding means $\operatorname{round}z=\lfloor z+\tfrac12\rfloor$, and I count a tie between two fringes as a failure.

The claim has two parts. Error-free readings distinguish all positions in a half-open interval of length $\Lambda$. With errors, beat-phase decoding needs

$$|e_1-e_2|<\frac{P_2-P_1}{2} \tag{2}$$

to pick the right fringe. For a decoding window centred on zero, condition (2) is also sufficient when $|y|\le(\Lambda-P_1)/2$.

## First route: follow the beat phase

Subtract the two readings. Since $x+e_2=y-\delta$ and $1/P_1-1/P_2=1/\Lambda$,

$$u_1-u_2\equiv\frac{y}{P_1}-\frac{y-\delta}{P_2}=\frac{y}{\Lambda}+\frac{\delta}{P_2}\pmod 1. \tag{3}$$

Without errors the right side is $x/\Lambda$. Two positions with the same pair of readings have the same difference $u_1-u_2$, so they are separated by a multiple of $\Lambda$. They cannot both lie in a half-open interval of length $\Lambda$, which proves the first part of the claim.

The decoder turns the beat phase into a coarse position in the window $[-\Lambda/2,\Lambda/2)$:

$$X=\Lambda\,\big[u_1-u_2-\operatorname{round}(u_1-u_2)\big].$$

Multiplying (3) by $\Lambda$ and using $\Lambda/P_2=P_1/D$ gives

$$X=y+\frac{P_1}{D}\,\delta+w\Lambda, \tag{4}$$

where $w$ is the integer that brings $X$ into the window. For $w=0$ the error of the coarse position is

$$X-x=\frac{P_2e_1-P_1e_2}{D}. \tag{5}$$

The fine signal confines $y$ to the values $(N+u_1)P_1$ with integer $N$. Let $N$ denote the right integer. The decoder takes the candidate nearest to $X$:

$$\hat N=\operatorname{round}\!\left(\frac{X}{P_1}-u_1\right),\qquad \hat y=(\hat N+u_1)P_1. \tag{6}$$

Insert (4), with $y/P_1-u_1=N$ and $\Lambda/P_1=P_2/D$. The integer $N$ passes through the rounding, and the number of fringes slipped is

$$\hat N-N=\operatorname{round}\!\left(\frac{\delta+wP_2}{D}\right). \tag{7}$$

If $w=0$, this vanishes without a tie if and only if $|\delta|<D/2$. If $w\ne0$, the convention $|\delta|\le P_2/2$ gives $|\delta+wP_2|\ge P_2/2>D/2$, and the fringe is wrong. Condition (2) is therefore necessary in both cases.

For sufficiency, suppose that (2) holds. The term $P_1\delta/D$ in (4) is then smaller in magnitude than $P_1/2$. If also

$$|y|\le\frac{\Lambda-P_1}{2}, \tag{8}$$

the sum $y+P_1\delta/D$ lies inside the window. Hence $w=0$ and $\hat N=N$, which completes the proof.

The rounding in (6) compares $X$ with the measured fringe at $y$, so the quantity that must stay below $P_1/2$ in magnitude is $X-y$. An error common to both signals moves $X$ and $y$ together. It cancels from the fringe decision and remains in full in the reported position.

## Second route: search all pairs of fringes

Now I start again from (1) and form no beat phase. Each reading supplies an infinite set of candidate positions. Labelling them from the right pair, which the decoder does not know, they are

$$a_j=x+e_1+jP_1,\qquad b_k=x+e_2+kP_2,$$

with integers $j$ and $k$. Fit a single position $z$ to one candidate from each set by minimising

$$S=W_1(a_j-z)^2+W_2(b_k-z)^2,$$

with any positive weights $W_1$ and $W_2$. Setting $\partial S/\partial z=0$ gives $z=(W_1a_j+W_2b_k)/(W_1+W_2)$ and

$$S_{\min}=\frac{W_1W_2}{W_1+W_2}\,(a_j-b_k)^2.$$

Whatever the weights, the best pair is thus the one with the smallest mismatch $|a_j-b_k|$. The decoder reports the fine candidate $a_j$ of that pair.

Let the periods be commensurate, $P_1=pg$ and $P_2=qg$, where $p<q$ are coprime positive integers and $g$ is a length. The mismatch is then

$$a_j-b_k=\delta+ng,\qquad n=jp-kq. \tag{9}$$

**The range.** Two pairs have the same $n$ when their labels differ by a solution of $jp=kq$. Because $p$ and $q$ are coprime, these solutions are $j=tq$, $k=tp$ with integer $t$. They shift both candidates by $tL$, where

$$L=pqg.$$

This is the shortest displacement that reproduces both readings. I therefore confine $a_j$ to a half-open interval of length $L$ known to contain $y$. That leaves $q$ fine candidates, one from each class of $j$ modulo $q$.

**The tolerance.** By Bézout's identity, $jp-kq$ takes every integer value when $p$ and $q$ are coprime. The right pair has $n=0$, and it wins if $\delta^2<(\delta+ng)^2$ for every $n\ne0$. This inequality is $ng\,(ng+2\delta)>0$. Its strictest cases are $n=\pm1$, which together give

$$|\delta|<\frac g2. \tag{10}$$

If $|\delta|>g/2$, a pair with $n\ne0$ wins, and I must still show that it contains a wrong fine fringe. The winner satisfies $|\delta+ng|\le g/2$. With $|\delta|\le qg/2$ this gives $|n|\le(q+1)/2<q$, so $n$ is not a multiple of $q$. The right fine candidate has $j=0$ and hence $n=-kq$, a multiple of $q$, so it is not in the winning pair. Condition (10) is therefore necessary and sufficient.

**Neighbouring integers.** For $q=p+1$ we have

$$g=P_2-P_1=D,\qquad L=\frac{P_1P_2}{g}=\Lambda .$$

The range is then $\Lambda$, and (10) becomes (2). Moreover, $j=k=-n$ solves $jp-kq=n$ in this case, and the winner has $n=-\operatorname{round}(\delta/D)$. The search thus slips by $\operatorname{round}(\delta/D)$ fringes modulo $q$. Since $P_2/D=q$, this agrees with (7): the two decoders choose the same fringe modulo $\Lambda$.

**No decoder has a larger tolerance.** Compare a mark at $x$ having errors $(e_1,e_2)=(0,-D/2)$ with a mark at $x+P_1$ having errors $(0,+D/2)$. Their values of $x+e_1$ differ by $P_1$, and their values of $x+e_2$ differ by $P_1+D=P_2$. By (1) the readings are identical, although the right answers are one fringe apart. Any rule based on $u_1$ and $u_2$ alone fails in at least one of these two situations, and both have $|\delta|=D/2$.

## Your mark

Your periods stand in the ratio of $p$ = 10 to $q$ = 11, so both routes give the error-free range $\Lambda$ = 29.33 µm and the tolerance $D/2$ = 133.3 nm. If the fine signal has no error, that tolerance corresponds to a phase error of $\pi/q$, or 16.4°, in the second signal. Both $\Lambda$ and $D$ scale as $1/m$, so in first order the same gratings give 88 µm and 400 nm.

The table applies decoder (6) to made-up errors at $x$ = 5 µm. The pair search selects the same fringes.

| $e_1$ (nm) | $e_2$ (nm) | $\delta$ (nm) | $X-x$ (nm) | $\hat y-x$ (nm) | Fringe |
|---|---|---|---|---|---|
| 300 | 300 | 0 | 300 | 300 | right |
| 200 | 80 | 120 | 1400 | 200 | right |
| 70 | −70 | 140 | 1470 | 2737 | one too high |

In the first row a common error larger than the tolerance causes no slip. In the second the coarse error (5) exceeds $P_1/2$, yet the fringe is right because (2) holds. In the third each error is below the tolerance, but their difference is above it.

Condition (8) guarantees decoding for $|y|$ up to 13.33 µm. Beyond that the beat phase can wrap even though (2) holds. With the errors of the second row at $x$ = 14 µm, the decoder returns −15.13 µm, which is $y-\Lambda$.

## What each route assumes

**Both routes** take the periods as known, the two gratings as sharing one displacement, and each phase as measured over a full cycle. Both need prior knowledge of the interval in which the mark lies. Neither assumes a distribution for the errors or their independence, since each argument holds for one pair of readings at a time.

**The first route** assumes the particular decoder (6), and its guarantee uses the margin (8) of half a fine fringe at each end of the window. It holds for any $P_1<P_2$, commensurate or not. In it $\Lambda$ is the period of the beat phase. A shift by $\Lambda$ advances the fine phase by $P_2/D$ cycles, so $\Lambda$ is also a period of the pair of readings if and only if $P_2/D$ is an integer.

**The second route** assumes a rational ratio of periods and a least-squares choice with positive weights. It needs $y$ to lie in the search interval but needs no margin at the ends. It reproduces (2) under the further premise $q=p+1$. Its closing bound on all decoders uses neither premise on the periods, and requires just that two admissible positions lie $P_1$ apart.

For $q-p>1$ the routes answer different questions. The search covers $L=(q-p)\Lambda$ with tolerance $g/2=D/[2(q-p)]$, while the beat decoder has a window $\Lambda$ and guarantees the tolerance $D/2$ over the range $\Lambda-P_1$ set by (8). Suppose your second pitch were 20.8 µm, so that $p=10$ and $q=13$. The beat decoder would then have a window of 11.6 µm and guarantee a tolerance of 400 nm over 8.89 µm. The search would cover 34.7 µm with a tolerance of 133 nm. Multiplying each tolerance by the range over which it is guaranteed gives, for the beat decoder and the search respectively,

$$(\Lambda-P_1)\,\frac D2=\frac{P_1^2}{2},\qquad L\,\frac g2=\frac{P_1P_2}{2}.$$